# Unity-gain points of a matched subthreshold inverter

## Question

A model silicon FinFET inverter works at 250 K from a supply $V_{DD}$ of 120 mV. Both transistors have the assumed slope factor $n$ = 1.05.

1. Find the output voltages at which the static transfer curve has slope $-1$, and the condition for two distinct points. Use the inverse transfer curve.
2. Obtain the same result from the incremental conductances at the output node.
3. Evaluate the logic levels and noise margins.
4. State what each derivation assumes.

## Premises and conventions

The n-type source is at ground and the p-type source is at $V_{DD}$. The current $I_N$ counts positive from the output to ground, and $I_P$ counts positive from the supply to the output. With $v_t=k_BT/q$, where $q>0$ is the elementary charge, the subthreshold current laws are

$$I_N=I_0\,e^{V_{in}/(nv_t)}\left[1-e^{-V_{out}/v_t}\right],$$

$$I_P=I_0\,e^{(V_{DD}-V_{in})/(nv_t)}\left[1-e^{-(V_{DD}-V_{out})/v_t}\right].$$

The devices are matched: they share $I_0>0$ and $n>0$. The threshold voltages are contained in $I_0$. The output carries no load current, so the static condition is $I_N=I_P$. The gain is $A=dV_{out}/dV_{in}$, and a unity-gain point is a point with $A=-1$.

Measure both voltages from half the supply, in units of $v_t$:

$$h=\frac{V_{DD}}{2v_t}>0,\qquad V_{in}=\frac{V_{DD}}2+v_tx,\qquad V_{out}=\frac{V_{DD}}2+v_ty .$$

Then $A=dy/dx$, and the current balance reads

$$e^{(h+x)/n}\left(1-e^{-h-y}\right)=e^{(h-x)/n}\left(1-e^{y-h}\right).$$

If $y\le-h$, the left side is zero or negative while the right side is positive. If $y\ge h$, the right side is zero or negative while the left side is positive. Every solution therefore has $-h<y<h$, which places the output strictly between the rails.

## Result to be derived

$$\boxed{V_{out,\pm}=\frac{V_{DD}}2\pm v_t\,\operatorname{arcosh}C,\qquad C=\frac{e^{h}+(1+n)e^{-h}}{n+2}}$$

The two points are real and distinct if and only if $e^h>1+n$.

## Derivation 1: extrema along the inverse transfer curve

**Step 1: solve for the input.** For $-h<y<h$ both brackets in the current balance are positive. Taking the logarithm gives

$$x(y)=\frac n2\ln\frac{1-e^{y-h}}{1-e^{-y-h}} .$$

Its derivative is

$$\frac{dx}{dy}=-\frac n2\left[\frac1{e^{h-y}-1}+\frac1{e^{h+y}-1}\right]<0 .$$

The function $x(y)$ decreases strictly, from $+\infty$ as $y\to-h$ to $-\infty$ as $y\to h$. Each input thus has exactly one output, and $A=1/(dx/dy)$.

**Step 2: turn the slope condition into an extremum condition.** Define $S(y)=x(y)+y$. Since $A=-1$ is equivalent to $dx/dy=-1$, the unity-gain points are the stationary points of $S$.

The product of the two denominators is

$$D=(e^{h-y}-1)(e^{h+y}-1)=e^{2h}-2e^h\cosh y+1>0 .$$

The sum of the two fractions is $(2e^h\cosh y-2)/D$. Hence

$$\frac{dS}{dy}=1-\frac{n(e^h\cosh y-1)}{D}
=\frac{e^{2h}+1+n-(n+2)e^h\cosh y}{D}.$$

With the definition of $C$, this becomes

$$\frac{dS}{dy}=\frac{(n+2)e^h}{D}\,(C-\cosh y).$$

**Step 3: find the stationary points.** The condition is $\cosh y=C$. With $u=e^y$ it becomes

$$u^2-2Cu+1=0,\qquad u=C\pm\sqrt{C^2-1}.$$

The product of the roots is 1, so their logarithms are opposite. For $C>1$ they are $y=\pm Y$ with

$$Y=\ln\left(C+\sqrt{C^2-1}\right)=\operatorname{arcosh}C .$$

Multiplication by $v_t$ and addition of $V_{DD}/2$ gives the boxed outputs.

**Step 4: settle existence.** Subtract 1 from $C$ and factor:

$$C-1=\frac{e^{-h}(e^h-1)(e^h-1-n)}{n+2}.$$

Since $h>0$, the factor $e^h-1$ is positive. Thus $C>1$ is equivalent to $e^h>1+n$. At equality the two points merge at $y=0$. For $e^h<1+n$ one has $C<1$, and $\cosh y=C$ has no real solution.

The roots must also lie between the rails. This follows from

$$\cosh h-C=\frac{n\sinh h}{n+2}>0,$$

which gives $Y<h$. Both roots are therefore points of the transfer curve.

## Derivation 2: conductances at the output node

**Step 1: establish the operating point.** Fix an output with $-h<y<h$. The ratio $I_N/I_P$ is proportional to $e^{2x/n}$ with a positive factor. It rises continuously and strictly from 0 to $\infty$ as $x$ runs over the real line, so exactly one input balances the currents. Call the common current $I>0$. Its value and the value of the input are not needed below.

**Step 2: linearise the node equation.** For small changes along the static curve,

$$dI_N=g_{mN}\,dV_{in}+g_{oN}\,dV_{out},\qquad dI_P=-g_{mP}\,dV_{in}-g_{oP}\,dV_{out}.$$

Equating the two changes gives

$$A=-\frac{g_{mN}+g_{mP}}{g_{oN}+g_{oP}} .$$

The exponential gate factors give $g_{mN}=g_{mP}=I/(nv_t)$. Differentiating the drain factors gives

$$g_{oN}=\frac{I}{v_t}\,p,\qquad g_{oP}=\frac I{v_t}\,r,$$

$$p=\frac1{e^{h+y}-1},\qquad r=\frac1{e^{h-y}-1}.$$

Both $p$ and $r$ are positive, so the denominator of $A$ is nonzero. The current cancels:

$$A=-\frac{2}{n(p+r)} .$$

The condition $A=-1$ fixes the sum $p+r=2/n$.

**Step 3: find the product.** The definitions of $p$ and $r$ give $1+1/p=e^{h+y}$ and $1+1/r=e^{h-y}$. Multiplication removes $y$:

$$(1+p)(1+r)=e^{2h}pr .$$

Expand the left side and insert the sum:

$$1+\frac2n+pr=e^{2h}pr,\qquad pr=\frac{n+2}{n(e^{2h}-1)} .$$

**Step 4: settle existence from the discriminant.** The numbers $p$ and $r$ are the roots of $t^2-(p+r)t+pr=0$. Its discriminant is

$$(p+r)^2-4pr=\frac{4\left[e^{2h}-(1+n)^2\right]}{n^2(e^{2h}-1)} .$$

The roots are real and distinct if and only if $e^{2h}>(1+n)^2$. Both $e^h$ and $1+n$ are positive, so this is the condition $e^h>1+n$.

The roots are then positive, because their sum and product are positive. Conversely, choose one root as $p$ and the other as $r$, and set $y=\ln(1+1/p)-h$. The product relation gives $e^{h-y}=1+1/r$. Hence $h+y$ and $h-y$ are both positive, and the output lies between the rails. Exchanging $p$ and $r$ changes the sign of $y$, which produces the second point.

**Step 5: recover the output.** Add the two exponentials:

$$e^{h+y}+e^{h-y}=2+\frac{p+r}{pr}=2+\frac{2(e^{2h}-1)}{n+2} .$$

Division by $2e^h$ gives

$$\cosh y=\frac{e^{h}+(1+n)e^{-h}}{n+2}=C .$$

Thus $y=\pm\operatorname{arcosh}C$, in agreement with Derivation 1.

## Numerical answer and noise margins

The thermal voltage is 21.5 mV, and $h$ = 2.79. Then $e^h$ = 16.2 exceeds $1+n$ = 2.05, so two distinct points exist. The formula gives $C$ = 5.35 and $Y$ = 2.36.

The existence condition can be written as a lower bound on the supply:

$$V_{DD}>2v_t\ln(1+n).$$

For this model the bound is 30.9 mV. At $y=0$ the gain is $A=-(e^h-1)/n$, here −14.5. Its magnitude exceeds 1 under the same condition as that for two distinct points.

Let $V_{OH}$ and $V_{IL}$ be the output and input at $y=+Y$, and let $V_{OL}$ and $V_{IH}$ be the output and input at $y=-Y$. The inputs follow from $x(y)$ in Derivation 1.

| Point | Input | Output |
|---|---|---|
| $y=+Y$ | $V_{IL}$ = 48.0 mV | $V_{OH}$ = 111 mV |
| $y=-Y$ | $V_{IH}$ = 72.0 mV | $V_{OL}$ = 9.11 mV |

The noise margins are defined as $NM_L=V_{IL}-V_{OL}$ and $NM_H=V_{OH}-V_{IH}$. Because $x(-y)=-x(y)$,

$$NM_L=NM_H=v_t\,[Y+x(Y)]=v_tS(Y).$$

The value is 38.9 mV for each margin.

The margins are positive whenever two distinct points exist. This follows from $S(0)=0$ and from $dS/dy>0$ for $0\le y<Y$. It also follows that $-h<-Y<x(Y)<0$, so both input levels lie between the rails.

As a check on the slope, the relative output conductances at $y=+Y$ are $p$ = 0.00585 and $r$ = 1.90. Their sum is 1.90, and the required value $2/n$ is 1.90.

## What each route assumes

**Both routes** assume the stated current laws, one temperature for both devices, equal slope factors, and zero load current in the static state. In these laws $I_0$ and $n$ do not depend on the drain voltage. The numerical levels belong to this model and depend on the assumed $n$.

Equal current prefactors are not needed for the output formula. If the prefactors are $I_{0N}$ and $I_{0P}$, the inverse curve becomes

$$x(y)=\frac n2\ln\frac{I_{0P}}{I_{0N}}+\frac n2\ln\frac{1-e^{y-h}}{1-e^{-y-h}} .$$

The added constant shifts both inputs equally and leaves $dx/dy$ unchanged. Equal prefactors are used for the symmetry of the input levels and for the equality of the two noise margins.

**Derivation 1** assumes that the balance can be solved explicitly for the input over the whole output range. The exponential gate law supplies this. The route uses the differentiability and strict monotonicity of the inverse curve, and it yields the input levels as well as the outputs.

**Derivation 2** assumes differentiable currents at a balanced operating point and a nonzero total output conductance. It uses the gate law through the constant ratio $g_m/I=1/(nv_t)$, which is the exponential law in differential form. It needs the existence of a balancing input but not its value, so it yields the outputs without the explicit transfer curve.